# Quantum eccentricity of hydrogenic states from the Runge–Lenz operator: a numerical check

```python
"""Quantum eccentricity of hydrogenic states (Hartree atomic units).

Result under test: for H = p^2/2 - Z/r and the Runge-Lenz operator
A = (p x L - L x p)/2 - Z r/|r|, the bound state |n l m> has
    e^2 = <A^2>/Z^2 = 1 - (l^2 + l + 1)/n^2,
which is 0 for 1s and (n-1)/n^2 for circular states l = n-1; for m = l = n-1
all of it is the minimum spread allowed by [A_x, A_y] = -2i H L_z.

Z: nuclear charge; n, l, m: quantum numbers; L: orbital angular momentum.
A wavefunction is a sum of c * x^a y^b z^c r^k times exp(-kappa r), on which
the operators act by differentiation; integrals of the terms are analytic.
"""
from functools import lru_cache
from math import comb, factorial, gamma, sqrt
import numpy as np


class Wave:
    def __init__(self, terms, kappa):
        self.terms = {key: c for key, c in terms.items() if c != 0}
        self.kappa = kappa

    def __add__(self, other):
        assert self.kappa == other.kappa
        total = dict(self.terms)
        for key, c in other.terms.items():
            total[key] = total.get(key, 0) + c
        return Wave(total, self.kappa)

    def __rmul__(self, number):
        return Wave({k: number * c for k, c in self.terms.items()}, self.kappa)

    def __sub__(self, other):
        return self + (-1) * other

    def at(self, point):
        x, y, z = point
        r = sqrt(x * x + y * y + z * z)
        poly = sum(c * x**a * y**b * z**d * r**k
                   for (a, b, d, k), c in self.terms.items())
        return poly * np.exp(-self.kappa * r)


def times_x(f, i, r_power=0):
    """Multiply by x_i * r^r_power."""
    out = {}
    for key, c in f.terms.items():
        new = list(key)
        new[i] += 1
        new[3] += r_power
        out[tuple(new)] = c
    return Wave(out, f.kappa)


def over_r(f):
    return Wave({(a, b, d, k - 1): c for (a, b, d, k), c in f.terms.items()},
                f.kappa)


def momentum(f, i):
    out = {}
    for key, c in f.terms.items():
        pieces = []
        if key[i]:
            lower = list(key)
            lower[i] -= 1
            pieces.append((tuple(lower), c * key[i]))
        for drop, factor in ((2, key[3]), (1, -f.kappa)):
            new = list(key)
            new[i] += 1
            new[3] -= drop
            pieces.append((tuple(new), c * factor))
        for new, value in pieces:
            out[new] = out.get(new, 0) - 1j * value
    return Wave(out, f.kappa)


def ang_mom(f, i):
    j, k = (i + 1) % 3, (i + 2) % 3
    return times_x(momentum(f, k), j) - times_x(momentum(f, j), k)


def total(parts):
    parts = list(parts)
    result = parts[0]
    for part in parts[1:]:
        result = result + part
    return result


def p_squared(f):
    return total(momentum(momentum(f, i), i) for i in range(3))


def l_squared(f):
    return total(ang_mom(ang_mom(f, i), i) for i in range(3))


def hamiltonian(f, Z):
    return 0.5 * p_squared(f) - Z * over_r(f)


def kinetic_vector(f, i):
    """Component i of (p x L - L x p)/2."""
    j, k = (i + 1) % 3, (i + 2) % 3
    p_cross_l = momentum(ang_mom(f, k), j) - momentum(ang_mom(f, j), k)
    l_cross_p = ang_mom(momentum(f, k), j) - ang_mom(momentum(f, j), k)
    return 0.5 * (p_cross_l - l_cross_p)


def runge_lenz(f, i, Z):
    return kinetic_vector(f, i) - Z * times_x(f, i, -1)


@lru_cache(maxsize=None)
def monomial_integral(a, b, d, k, decay):
    if a % 2 or b % 2 or d % 2:
        return 0.0
    angular = (2 * gamma((a + 1) / 2) * gamma((b + 1) / 2)
               * gamma((d + 1) / 2) / gamma((a + b + d + 3) / 2))
    power = a + b + d + k + 2
    assert power >= 0
    return angular * factorial(power) / decay**(power + 1)


def inner(f, g):
    value = 0
    for u, cu in f.terms.items():
        for v, cv in g.terms.items():
            key = [s + t for s, t in zip(u, v)]
            value += np.conj(cu) * cv * monomial_integral(
                *key, f.kappa + g.kappa)
    return value


def normalized(f):
    return (1 / sqrt(inner(f, f).real)) * f


def state(n, l, m, Z):
    """Normalized |n l m>, m >= 0, lowered from m = l."""
    q, alpha, scale = n - l - 1, 2 * l + 1, 2 * Z / n
    terms = {}
    for s in range(q + 1):
        radial = (-scale)**s * comb(q + alpha, q - s) / factorial(s)
        for t in range(l + 1):
            terms[(l - t, t, 0, s)] = radial * comb(l, t) * 1j**t
    f = normalized(Wave(terms, Z / n))
    for _ in range(l - m):
        f = normalized(ang_mom(f, 0) - 1j * ang_mom(f, 1))
    return f


def analyse(f, Z):
    """Mean of A/Z, mean squares of its components, mean of -i[Ax,Ay]/Z^2."""
    vectors = [runge_lenz(f, i, Z) for i in range(3)]
    mean = np.array([inner(f, v).real for v in vectors]) / Z
    squares = np.array([inner(v, v).real for v in vectors]) / Z**2
    commutator = 2 * inner(vectors[0], vectors[1]).imag / Z**2
    return mean, squares, commutator


# Classical orbit: eccentricity from turning points against |A|/Z.
Zc = 1.0
pos, vel = np.array([1.3, 0.2, -0.4]), np.array([0.1, 0.6, 0.3])
L_cl = np.cross(pos, vel)
E_cl = vel @ vel / 2 - Zc / np.linalg.norm(pos)
turning = np.sort(np.roots([E_cl, Zc, -(L_cl @ L_cl) / 2]).real)
e_turn = (turning[1] - turning[0]) / turning.sum()
A_cl = np.cross(vel, L_cl) - Zc * pos / np.linalg.norm(pos)
assert abs(e_turn - np.linalg.norm(A_cl) / Zc) < 1e-12
assert abs(e_turn**2 - (1 + 2 * E_cl * (L_cl @ L_cl) / Zc**2)) < 1e-12

# Operator identities on a function that is not an eigenstate.
trial = Wave({(0, 0, 0, 0): 1.0, (1, 0, 0, 0): 0.7,
              (0, 1, 1, 0): -0.4j, (0, 0, 2, 1): 0.3}, 0.8)
Zt = 1.7
points = [(0.6, -0.9, 0.5), (-1.1, 0.4, 0.8), (0.3, 1.2, -0.7)]


def same(f, g):
    return all(abs(f.at(pt) - g.at(pt)) < 1e-10 for pt in points)


l2_plus_1 = l_squared(trial) + trial
dilation = total(times_x(momentum(trial, i), i) for i in range(3))
for i in range(3):
    j, k = (i + 1) % 3, (i + 2) % 3
    p_cross_l = (momentum(ang_mom(trial, k), j)
                 - momentum(ang_mom(trial, j), k))
    K_i = kinetic_vector(trial, i)
    assert same(K_i, p_cross_l - 1j * momentum(trial, i))
    assert same(K_i, times_x(p_squared(trial), i) - momentum(dilation, i))
    # A is conserved: it commutes with H.
    assert same(hamiltonian(runge_lenz(trial, i, Zt), Zt),
                runge_lenz(hamiltonian(trial, Zt), i, Zt))
K2 = total(kinetic_vector(kinetic_vector(trial, i), i) for i in range(3))
assert same(K2, p_squared(l2_plus_1))
cross = total(times_x(kinetic_vector(trial, i), i, -1)
              + kinetic_vector(times_x(trial, i, -1), i) for i in range(3))
assert same(cross, 2 * over_r(l2_plus_1))
A2 = total(runge_lenz(runge_lenz(trial, i, Zt), i, Zt) for i in range(3))
assert same(A2, Zt**2 * trial + 2 * hamiltonian(l2_plus_1, Zt))
AxAy = (runge_lenz(runge_lenz(trial, 1, Zt), 0, Zt)
        - runge_lenz(runge_lenz(trial, 0, Zt), 1, Zt))
assert same(AxAy, -2j * hamiltonian(ang_mom(trial, 2), Zt))

# All shells up to n = 4, two nuclear charges, m = l.
results = {}
for Z in (1.0, 2.0):
    for n in range(1, 5):
        for l in range(n):
            psi = state(n, l, l, Z)
            residual = hamiltonian(psi, Z) + (Z**2 / (2 * n**2)) * psi
            assert abs(inner(residual, residual)) < 1e-9
            mean, squares, commutator = analyse(psi, Z)
            assert np.max(np.abs(mean)) < 1e-9
            assert abs(squares.sum() - (1 - (l*l + l + 1) / n**2)) < 1e-9
            assert abs(commutator - l / n**2) < 1e-9
            results[Z, n, l] = squares
        shell = [results[Z, n, l].sum() for l in range(n)]
        assert int(np.argmin(shell)) == n - 1
        circ = results[Z, n, n - 1]
        assert abs(circ.sum() - (n - 1) / n**2) < 1e-9
        assert abs(circ[2]) < 1e-9 and abs(circ[0] - circ[1]) < 1e-9
        assert abs(circ[0] - (n - 1) / (2 * n**2)) < 1e-9

print("Hydrogenic atom, Z = 1; e^2 = <A^2>/Z^2 is dimensionless")
print("Classical test orbit: e from turning points = %.6f" % e_turn)
print("Classical test orbit: |A|/Z = %.6f" % (np.linalg.norm(A_cl) / Zc))
print("n l  e^2 (integrated)  1-l(l+1)/n^2 (classical form)  rms e")
for n in range(1, 5):
    for l in range(n):
        e2 = abs(results[1.0, n, l].sum())
        print("%d %d  %.6f  %.6f  %.4f"
              % (n, l, e2, 1 - l * (l + 1) / n**2, sqrt(round(e2, 12))))

print("Circular m=l=n-1: n, <Ax^2>, <Ay^2>, <Az^2>, bound |m|/(2n^2) (Z^2)")
for n in range(2, 5):
    sq = np.abs(results[1.0, n, n - 1])
    print("%d  %.6f  %.6f  %.6f  %.6f" % (n, *sq, (n - 1) / (2 * n**2)))

# Circular multiplets, m >= 0: the x,y bound is reached for m = n-1 and n-2,
# but the z component vanishes only for m = n-1.
print("n=3, l=2: m, <Ax^2>, <Ay^2>, <Az^2>, sum, bound, |A+ psi|^2 (Z^2)")
for n in range(2, 5):
    for m in range(n - 1, -1, -1):
        psi = state(n, n - 1, m, 1.0)
        mean, sq, commutator = analyse(psi, 1.0)
        bound = abs(commutator) / 2
        raised = runge_lenz(psi, 0, 1.0) + 1j * runge_lenz(psi, 1, 1.0)
        raised_norm = inner(raised, raised).real
        assert np.max(np.abs(mean)) < 1e-9
        assert abs(sq.sum() - (n - 1) / n**2) < 1e-9
        assert abs(sq[0] - sq[1]) < 1e-9
        assert abs(bound - m / (2 * n**2)) < 1e-9
        assert sq[0] > bound - 1e-9
        assert (abs(sq[0] - bound) < 1e-9) == (m >= n - 2)
        assert (abs(raised_norm) < 1e-9) == (m >= n - 2)
        assert abs(raised_norm - (sq[0] + sq[1] - m / n**2)) < 1e-9
        assert (abs(sq[2]) < 1e-9) == (m == n - 1)
        if m == n - 2:
            assert abs(sq[2] - 1 / n**2) < 1e-9
        if n == 3:
            print("%d  %.6f  %.6f  %.6f  %.6f  %.6f  %.6f"
                  % (m, *np.abs(sq), sq.sum(), bound, abs(raised_norm)))

# Mixed parity gives a non-zero mean Runge-Lenz vector.
two_s = state(2, 0, 0, 1.0)
two_pz = normalized(Wave({(0, 0, 1, 0): 1.0}, 0.5))
image = runge_lenz(two_s, 2, 1.0) - 0.5 * two_pz
assert abs(inner(image, image)) < 1e-9
mean, sq, _ = analyse((1 / sqrt(2)) * (two_s + two_pz), 1.0)
variance = sq.sum() - mean @ mean
assert abs(mean[2] - 0.5) < 1e-9 and abs(sq.sum() - 0.5) < 1e-9
assert abs(variance - 0.25) < 1e-9
print("Hybrid (2s+2pz)/sqrt2: <Az>/Z = %.6f" % mean[2])
print("Hybrid: e^2 = %.6f, variance of A/Z = %.6f" % (sq.sum(), variance))
for n in (10, 100):
    print("Circular n = %d, from formula: e^2 = %.6f, rms e = %.4f"
          % (n, (n - 1) / n**2, sqrt(n - 1) / n))
print("PASS")
```

It prints:

```
Hydrogenic atom, Z = 1; e^2 = <A^2>/Z^2 is dimensionless
Classical test orbit: e from turning points = 0.389801
Classical test orbit: |A|/Z = 0.389801
n l  e^2 (integrated)  1-l(l+1)/n^2 (classical form)  rms e
1 0  0.000000  1.000000  0.0000
2 0  0.750000  1.000000  0.8660
2 1  0.250000  0.500000  0.5000
3 0  0.888889  1.000000  0.9428
3 1  0.666667  0.777778  0.8165
3 2  0.222222  0.333333  0.4714
4 0  0.937500  1.000000  0.9682
4 1  0.812500  0.875000  0.9014
4 2  0.562500  0.625000  0.7500
4 3  0.187500  0.250000  0.4330
Circular m=l=n-1: n, <Ax^2>, <Ay^2>, <Az^2>, bound |m|/(2n^2) (Z^2)
2  0.125000  0.125000  0.000000  0.125000
3  0.111111  0.111111  0.000000  0.111111
4  0.093750  0.093750  0.000000  0.093750
n=3, l=2: m, <Ax^2>, <Ay^2>, <Az^2>, sum, bound, |A+ psi|^2 (Z^2)
2  0.111111  0.111111  0.000000  0.222222  0.111111  0.000000
1  0.055556  0.055556  0.111111  0.222222  0.055556  0.000000
0  0.037037  0.037037  0.148148  0.222222  0.000000  0.074074
Hybrid (2s+2pz)/sqrt2: <Az>/Z = 0.500000
Hybrid: e^2 = 0.500000, variance of A/Z = 0.250000
Circular n = 10, from formula: e^2 = 0.090000, rms e = 0.3000
Circular n = 100, from formula: e^2 = 0.009900, rms e = 0.0995
PASS
```
